# Bound-electron $g$ factors from the mass dependence of Dirac energy levels: test program

```python
# Result under test (hbar = c = 1). For H = alpha.p + beta*m + V(r), V electrostatic and fixed,
# the linear Zeeman shift dE = g mu_B B m_j has g = -kappa/(2j(j+1)) * (1 - 2 kappa dE/dm).
# Definition side: g = m <(r x alpha)_z>/m_j, psi = (G Omega_kappa, i F Omega_-kappa)/r.
# Coulomb: dE/dm = E/m, E/m = [1+(Za/(n-|kappa|+gamma))^2]^(-1/2), gamma^2 = kappa^2-Za^2.
# Symbols: Za = Z*alpha, beta = <beta> = int(G^2-F^2), S = Lorentz-scalar potential
# (counter-case), R = nuclear radius. Energies in m c^2, lengths in hbar/(m c).
import numpy as np
import mpmath as mp
from math import factorial, sqrt, pi, hypot, log
from scipy import constants as sc
from scipy.special import lpmv, erf
from scipy.optimize import brentq

jj = lambda k: (abs(k) - 0.5) * (abs(k) + 0.5)
g_formula = lambda k, d: -k / (2 * jj(k)) * (1 - 2 * k * d)
orb = lambda k: k if k > 0 else -k - 1
name = lambda n, k: "%d%s%d/2" % (n, "spdf"[orb(k)], 2 * abs(k) - 1)

# ---------- spinor harmonics and angular tests ----------
def ylm(l, m, c, ph):
    if abs(m) > l:
        return 0j * c * ph
    a = abs(m)
    y = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a)) * lpmv(a, l, c) * np.exp(1j*a*ph)
    return y if m >= 0 else (-1)**a * np.conj(y)

def omega(k, mj, c, ph):
    l = orb(k)
    p, q = sqrt((l+mj+0.5)/(2*l+1)), sqrt((l-mj+0.5)/(2*l+1))
    up, dn = (p, q) if k < 0 else (-q, p)
    return np.array([up*ylm(l, round(mj-0.5), c, ph), dn*ylm(l, round(mj+0.5), c, ph)])

sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
cg, wg = np.polynomial.legendre.leggauss(16)
C, PH = np.meshgrid(cg, np.arange(24)*2*pi/24, indexing="ij")
WT = wg[:, None] * (2*pi/24) * np.ones_like(C)
nx, ny = np.sqrt(1-C*C)*np.cos(PH), np.sqrt(1-C*C)*np.sin(PH)

def cross_z(ka, kb, mj):
    a, b = omega(ka, mj, C, PH), omega(kb, mj, C, PH)
    ob = nx*np.einsum("ab,bij->aij", sig[1], b) - ny*np.einsum("ab,bij->aij", sig[0], b)
    return np.sum(WT * np.sum(np.conj(a)*ob, axis=0))

def angular(k, mj):  # angular factor of <(r x alpha)_z>, by quadrature
    return (1j*cross_z(k, -k, mj) - 1j*cross_z(-k, k, mj)).real

def field(k, mj, x):
    r = np.linalg.norm(x)
    return r*r*np.exp(-r) * omega(k, mj, x[2]/r, np.arctan2(x[1], x[0]))

x0 = np.array([0.4, -0.7, 0.9]); r0 = np.linalg.norm(x0); st = 1e-4
for k in (-1, 1, -2, 2, -3, 3, -4, 4):
    for mj in np.arange(-abs(k)+0.5, abs(k)):
        assert abs(np.sum(WT*np.sum(abs(omega(k, mj, C, PH))**2, axis=0)) - 1) < 1e-12
        assert abs(angular(k, mj) - 2*k*mj/jj(k)) < 1e-12
        assert abs(cross_z(k, k, mj)) < 1e-12      # no mixing of kappa with -kappa
        sp = sum(sig[i] @ (-1j*(field(k, mj, x0+st*e)-field(k, mj, x0-st*e))/(2*st))
                 for i, e in enumerate(np.eye(3)))
        rad = ((2*r0 - r0*r0) + (1+k)*r0) * np.exp(-r0)
        ref = 1j*rad*omega(-k, mj, x0[2]/r0, np.arctan2(x0[1], x0[0]))
        assert np.max(abs(sp - ref)) < 1e-6        # O(st^2) difference error
# double-commutator identity behind the projection theorem, vector W = sigma, l = 2
ms = np.arange(2, -3, -1.0)
Lp = np.diag(np.sqrt(6 - ms[1:]*(ms[1:]+1)), 1)
Lv = [(Lp+Lp.T)/2, (Lp-Lp.T)/2j, np.diag(ms)]
Wv = [np.kron(np.eye(5), s) for s in sig]
Jv = [np.kron(Lv[i], np.eye(2)) + Wv[i]/2 for i in range(3)]
J2 = sum(J @ J for J in Jv); WJ = sum(Wv[i] @ Jv[i] for i in range(3))
com = lambda a, b: a @ b - b @ a
for i in range(3):
    lhs = com(J2, com(J2, Wv[i]))
    assert abs(lhs).max() > 1
    assert abs(lhs - 2*(J2 @ Wv[i] + Wv[i] @ J2) + 4*WJ @ Jv[i]).max() < 1e-10

# ---------- exact Coulomb series, all kappa, n <= 8 ----------
mp.mp.dps = 40
def sommerfeld(n, k, za):
    return (1 + (za/(n - abs(k) + (k*k - za*za)**0.5))**2)**-0.5

def g_series(n, k, za):
    za = mp.mpf(za); N = n - abs(k); ga = mp.sqrt(k*k - za*za)
    E = 1/mp.sqrt(1 + (za/(N+ga))**2); lam = mp.sqrt(1 - E*E)
    a, b = [za], [ga + k]
    for i in range(1, N+2):
        r1, r2 = lam*a[-1] + (E+1)*b[-1], lam*b[-1] + (1-E)*a[-1]
        det = (ga+i+k)*(ga+i-k) + za*za
        a.append((r1*(ga+i-k) + za*r2)/det); b.append(((ga+i+k)*r2 - za*r1)/det)
    assert abs(a[-1]) + abs(b[-1]) < 1e-20*lam*(abs(a[-2]) + abs(b[-2]))  # terminates
    mom = [mp.gamma(2*ga+p+1)/(2*lam)**(2*ga+p+1) for p in range(2*N+2)]
    pr = [(i, j) for i in range(N+1) for j in range(N+1)]
    nrm = sum((a[i]*a[j] + b[i]*b[j])*mom[i+j] for i, j in pr)
    return 2*k/mp.mpf(jj(k)) * sum(a[i]*b[j]*mom[i+j+1] for i, j in pr)/nrm

count = 0
for n in range(1, 9):
    for k in list(range(-n, 0)) + list(range(1, n)):
        for za in (0.1, 0.5, 0.95):
            assert abs(g_series(n, k, za) - k/jj(k)*(k*sommerfeld(n, k, za) - 0.5)) < 1e-12
            count += 1
        l = orb(k); lande = mp.mpf(2*k)/(2*k+1)
        assert abs(lande - 1 - (jj(k) - l*(l+1) + 0.75)/(2*jj(k))) < 1e-13
        assert abs((g_series(n, k, "1e-4") - lande)*10**8 + k*k/(2*n*n*jj(k))) < 1e-6
print("exact series checks of Coulomb g (n<=8, all kappa, 3 Za):", count)

# ---------- radial shooting solver (4th-order Magnus, t = ln r) ----------
Z, A = 90, 232
Za = Z*sc.alpha; lamC = sc.hbar/(sc.m_e*sc.c)*1e15; mc2 = sc.m_e*sc.c**2/sc.e
R_fm = 1.2*A**(1/3); R = R_fm/lamC; h = 0.002
t = log(R) + h*np.arange(round(log(1e-7/R)/h), round(log(300/R)/h) + 1)
r = np.exp(t); im = int(np.argmin(abs(r - 2)))
ra, rb = np.exp(t[:-1] + h*(0.5 - sqrt(3)/6)), np.exp(t[:-1] + h*(0.5 + sqrt(3)/6))
make = lambda V, S=lambda x: 0*x: [(V(x), S(x)) for x in (ra, rb, r)]

def steps(E, m, k, pot):
    (V1, S1), (V2, S2), _ = pot
    q1, u1 = ra*(E-V1+m+S1), -ra*(E-V1-m-S1)
    q2, u2 = rb*(E-V2+m+S2), -rb*(E-V2-m-S2)
    c = sqrt(3)*h*h/12
    P = -h*k - c*(q1*u2 - q2*u1)
    Q = h/2*(q1+q2) + 2*c*k*(q2-q1)
    U = h/2*(u1+u2) + 2*c*k*(u1-u2)
    x = P*P + Q*U; s = np.sqrt(abs(x)) + 1e-300
    ch = np.where(x > 0, np.cosh(s), np.cos(s)); sh = np.where(x > 0, np.sinh(s), np.sin(s))/s
    return np.array([ch + sh*P, sh*Q, sh*U, ch - sh*P])

def chain(M):
    while M.shape[1] > 1:
        if M.shape[1] % 2:
            M = np.hstack([M, [[1.0], [0.0], [0.0], [1.0]]])
        e, l = M[:, 0::2], M[:, 1::2]
        M = np.array([l[0]*e[0]+l[1]*e[2], l[0]*e[1]+l[1]*e[3],
                      l[2]*e[0]+l[3]*e[2], l[2]*e[1]+l[3]*e[3]])
    return M[:, 0]

def ends(E, m, k, pot):
    V, S = pot[2]
    a, b = r[0]*(E-V[0]+m+S[0]), r[0]*(E-V[0]-m-S[0]); s = sqrt(k*k - a*b)
    y0 = (s-k, -b) if k < 0 else (a, k+s)
    a, b = r[-1]*(E-V[-1]+m+S[-1]), r[-1]*(E-V[-1]-m-S[-1])
    return y0, (a, k - sqrt(k*k - a*b))

def mismatch(E, m, k, pot):
    M = steps(E, m, k, pot); y, z = ends(E, m, k, pot)
    a, b, c, d = chain(M[:, :im]); g1, f1 = a*y[0]+b*y[1], c*y[0]+d*y[1]
    a, b, c, d = chain(M[:, im:]); g2, f2 = d*z[0]-b*z[1], -c*z[0]+a*z[1]
    n1, n2 = hypot(g1, f1), hypot(g2, f2)
    return (g1/n1)*(f2/n2) - (f1/n1)*(g2/n2)

def levels(k, pot, want=99):
    out, last = [], None
    for E in 1 - np.geomspace(0.95, 0.019, 30):
        w = mismatch(E, 1.0, k, pot)
        if last is not None and w*last[1] < 0:
            out.append(brentq(mismatch, last[0], E, args=(1.0, k, pot), xtol=1e-14))
            if len(out) == want:
                break
        last = (E, w)
    return out

def deriv(E, k, vary, d):  # vary(x) -> (m, pot); five-point derivative of the eigenvalue
    def e(x):
        m, pot = vary(x)
        return brentq(mismatch, m-1.05*(1-E), m-0.95*(1-E), args=(m, k, pot), xtol=1e-14)
    return (8*(e(d) - e(-d)) - (e(2*d) - e(-2*d)))/(12*d)

def wave(E, k, pot):
    a, b, c, d = steps(E, 1.0, k, pot).tolist(); (g, f), (g2, f2) = ends(E, 1.0, k, pot)
    G, F = np.zeros(len(r)), np.zeros(len(r)); G[0], F[0] = g, f
    for i in range(im):
        g, f = a[i]*g + b[i]*f, c[i]*g + d[i]*f; G[i+1], F[i+1] = g, f
    G[-1], F[-1] = g2, f2
    for i in range(len(r)-2, im-1, -1):
        g2, f2 = d[i]*g2 - b[i]*f2, -c[i]*g2 + a[i]*f2; G[i], F[i] = g2, f2
    n2 = hypot(g2, f2); sc_in = (g*g2/n2 + f*f2/n2)/n2
    G[im:] *= sc_in; F[im:] *= sc_in
    nrm = sqrt(h*np.sum(r*(G*G + F*F)))
    return G/nrm, F/nrm

TOL = 1e-7  # well above the grid error of the solver
worst = [0.0]
def analyse(E, k, pot):
    G, F = wave(E, k, pot)
    I = h*np.sum(r*r*G*F); beta = h*np.sum(r*(G*G - F*F)); IS = h*np.sum(pot[2][1]*r*r*G*F)
    d = deriv(E, k, lambda x: (1+x, pot), 1e-3); g = angular(k, 0.5)/0.5*I
    errs = [beta - d, 2*I + 2*IS - k*beta + 0.5, g - g_formula(k, d) + 2*k/jj(k)*IS]
    worst[0] = max(worst[0], max(map(abs, errs)))
    assert max(map(abs, errs)) < TOL
    return dict(g=g, d=d, I=I, IS=IS, rho=G*G + F*F)

gam = sqrt(1 - Za*Za)
print("Th89+: Z = %d, A = %d, Za = %.8f, gamma(1s) = %.8f" % (Z, A, Za, gam))
print("hbar/mc = %.4f fm, mc^2 = %.4f keV" % (lamC, mc2/1e3))
print("point nucleus: level, E/mc^2, int rGF [hbar/mc], g, Lande, g to (Za)^2")
coul = make(lambda x: -Za/x)
for k in (-1, 1, -2, 2, -3):
    Es = levels(k, coul); n0 = orb(k) + 1
    assert len(Es) == 4 - n0       # lowest level has N = 0 only for kappa < 0
    for n, E in enumerate(Es, n0):
        s = analyse(E, k, coul); Ex = sommerfeld(n, k, Za)
        assert abs(E - Ex) < TOL and abs(s["d"] - E) < TOL
        assert abs(s["g"] - k/jj(k)*(k*Ex - 0.5)) < TOL
        la = 2*k/(2*k+1)
        print(" %s %.8f %+.8f %.8f %.6f %.6f"
              % (name(n, k), E, s["I"], s["g"], la, la - (k*Za/n)**2/(2*jj(k))))
        if (n, k) == (1, -1):
            assert abs(s["g"] - 2/3*(1 + 2*gam)) < TOL
            E_pt, g_pt = E, s["g"]

sphere = lambda Rn: make(lambda x: np.where(x < Rn, -Za*(3 - (x/Rn)**2)/(2*Rn), -Za/x))
fin = sphere(R)
print("uniform sphere: R = %.4f fm = %.6f hbar/mc" % (R_fm, R))
print("level, E/mc^2, dE/dm, g, shift dE [eV], dg, dg if E/m were used")
for k, want in ((-1, 2), (1, 1)):
    for n, E in enumerate(levels(k, fin, want), orb(k) + 1):
        s = analyse(E, k, fin); Ex = sommerfeld(n, k, Za); gx = g_formula(k, Ex)
        vir = h*np.sum(r*s["rho"]*np.where(r < R, -1.5*Za/R*(1 - (r/R)**2), 0))
        assert abs(s["d"] - (E - vir)) < TOL
        assert abs(s["g"] - g_formula(k, E)) > 20*TOL
        print(" %s %.8f %.8f %.8f %.2f %.4e %.4e"
              % (name(n, k), E, s["d"], s["g"], (E-Ex)*mc2, s["g"]-gx, g_formula(k, E)-gx))
        if (n, k) == (1, -1):
            E1, s1, vir1 = E, s, vir
RdE = deriv(E1, -1, lambda x: (1.0, sphere(R*np.exp(x))), 5*h)
dE, dg = E1 - gam, s1["g"] - 2/3*(1 + 2*gam)
assert abs(RdE + vir1) < TOL and abs(dg - 4/3*(dE + RdE)) < TOL
assert abs(RdE/dE/(2*gam) - 1) < 0.05      # leading power; corrections of order Za*m*R
assert abs(4/3*(1 + 2*gam)*dE/dg - 1) < 0.05
print("1s: dE = %.5e mc^2, R dE/dR = %.5e mc^2, <V+rV'> = %.5e mc^2" % (dE, RdE, vir1))
print("1s: (R dE/dR)/dE = %.4f, 2 gamma = %.4f, Za m R = %.4f" % (RdE/dE, 2*gam, Za*R))
print("1s: dg = %.4e, leading estimate (4/3)(1+2gamma)dE/m = %.4e" % (dg, 4/3*(1+2*gam)*dE))
muB = sc.e/(4*pi*sc.m_e)/1e9
print("1s binding: point %.3f keV, sphere %.3f keV" % ((1-E_pt)*mc2/1e3, (1-E1)*mc2/1e3))
print("mu_B/h = %.5f GHz/T; 1s splitting at 1 T: point %.5f GHz, sphere %.5f GHz"
      % (muB, g_pt*muB, s1["g"]*muB))

print("model potentials, lowest level: kappa, E/mc^2, dE/dm, g(definition), g(formula)")
yuk = lambda mu: make(lambda x: -0.6*np.exp(-mu*x)/x)
gau = lambda x: np.exp(-(x/6)**2)
for lab, pot, ks in (("V=-0.6exp(-0.02r)/r", yuk(0.02), (-1, 1)),
                     ("V=-0.9exp(-r^2/36)", make(lambda x: -0.9*gau(x)), (-1, 2, -3))):
    for k in ks:
        E = levels(k, pot, 1)[0]; s = analyse(E, k, pot)
        assert abs(s["d"] - E) > 1e-3
        print(" %s %+d %.7f %.7f %.7f %.7f" % (lab, k, E, s["d"], s["g"], g_formula(k, s["d"])))
# counter-case: screening mass tied to m, total derivative equals E/m and gives a wrong g
E = levels(-1, yuk(0.02), 1)[0]; s = analyse(E, -1, yuk(0.02))
tot = deriv(E, -1, lambda x: (1+x, yuk(0.02*(1+x))), 1e-3)
assert abs(tot - E) < TOL and abs(g_formula(-1, tot) - s["g"]) > 1e-3
print("Yukawa 1s, screening 0.02 m: total dE/dm = %.7f, wrong g = %.7f" % (tot, g_formula(-1, tot)))
# counter-case: Lorentz-scalar part
pot = make(lambda x: -0.5*gau(x), lambda x: -0.4*gau(x))
E = levels(-1, pot, 1)[0]; s = analyse(E, -1, pot)
assert abs(s["g"] - g_formula(-1, s["d"])) > 0.1
print("V=-0.5, S=-0.4 times exp(-r^2/36), 1s: E/mc^2 = %.7f, dE/dm = %.7f" % (E, s["d"]))
print(" g = %.7f, formula = %.7f, scalar term = %.7f"
      % (s["g"], g_formula(-1, s["d"]), 2/jj(-1)*s["IS"]))
print("largest deviation in the identities for <beta>, int rGF and g: %.1e (tolerance %.0e)" % (worst[0], TOL))
print("success")
```

Running it gives:

```
exact series checks of Coulomb g (n<=8, all kappa, 3 Za): 192
Th89+: Z = 90, A = 232, Za = 0.65676173, gamma(1s) = 0.75409816
hbar/mc = 386.1593 fm, mc^2 = 510.9990 keV
point nucleus: level, E/mc^2, int rGF [hbar/mc], g, Lande, g to (Za)^2
 1s1/2 0.75409816 -0.62704908 1.67213087 2.000000 1.712443
 2s1/2 0.93650898 -0.71825449 1.91534531 2.000000 1.928111
 3s1/2 0.97272466 -0.73636233 1.96363288 2.000000 1.968049
 2p1/2 0.93650898 +0.21825449 0.58201198 0.666667 0.594777
 3p1/2 0.97272466 +0.23636233 0.63029954 0.666667 0.634716
 2p3/2 0.94454540 -1.19454540 1.27418176 1.333333 1.275822
 3p3/2 0.97512190 -1.22512190 1.30679669 1.333333 1.307773
 3d3/2 0.97512190 +0.72512190 0.77346336 0.800000 0.774439
 3d5/2 0.97574268 -1.71361402 1.17504962 1.200000 1.175352
uniform sphere: R = 7.3736 fm = 0.019095 hbar/mc
level, E/mc^2, dE/dm, g, shift dE [eV], dg, dg if E/m were used
 1s1/2 0.75440561 0.75486232 1.67314976 157.11 1.0189e-03 4.0994e-04
 2s1/2 0.93656629 0.93665123 1.91553498 29.29 1.8967e-04 7.6413e-05
 2p1/2 0.93651528 0.93652473 0.58203297 3.22 2.0996e-05 8.3970e-06
1s: dE = 3.07452e-04 mc^2, R dE/dR = 4.56711e-04 mc^2, <V+rV'> = -4.56709e-04 mc^2
1s: (R dE/dR)/dE = 1.4855, 2 gamma = 1.5082, Za m R = 0.0125
1s: dg = 1.0189e-03, leading estimate (4/3)(1+2gamma)dE/m = 1.0282e-03
1s binding: point 125.656 keV, sphere 125.498 keV
mu_B/h = 13.99624 GHz/T; 1s splitting at 1 T: point 23.40355 GHz, sphere 23.41781 GHz
model potentials, lowest level: kappa, E/mc^2, dE/dm, g(definition), g(formula)
 V=-0.6exp(-0.02r)/r -1 0.8117450 0.8002502 1.7336670 1.7336670
 V=-0.6exp(-0.02r)/r +1 0.9598951 0.9494354 0.5992471 0.5992471
 V=-0.9exp(-r^2/36) -1 0.4049249 0.8662577 1.8216770 1.8216770
 V=-0.9exp(-r^2/36) +2 0.7118718 0.8056325 0.5926747 0.5926747
 V=-0.9exp(-r^2/36) -3 0.7375627 0.7724037 0.9659010 0.9659010
Yukawa 1s, screening 0.02 m: total dE/dm = 0.8117450, wrong g = 1.7489933
V=-0.5, S=-0.4 times exp(-r^2/36), 1s: E/mc^2 = 0.4495871, dE/dm = 0.8115183
 g = 2.3889386, formula = 1.7486910, scalar term = 0.6402476
largest deviation in the identities for <beta>, int rGF and g: 9.1e-12 (tolerance 1e-07)
success
```
